# Energy drift from delta-function smearing in coupled electron-phonon Boltzmann equations: a program that tests the result

```python
# Coupled electron-phonon Boltzmann equations on a discrete grid (eV, fs, S in kB).
# Process r: a -> b + phonon c, mismatch Dl = e_a-e_b-w_c, weight W >= 0,
# F = fa(1-fb)(1+N), B = fb(1-fa)N, flux J = W(F e^{b Dl/2} - B e^{-b Dl/2}),
# M du/dt = gs sum_r J s_r, u=(f,N), M=diag(gs,1), s=-e_a+e_b+e_c.
# tilt b = 0: plain scheme; b = 'auto': root of sum J Dl = 0.
# Tested: number conserved; dE/dt = -gs sum J Dl; dS/dt >= 0; thermal drift
# P = 2 gs sum W sqrt(FB) Dl sinh(beta Dl/2) ~ beta sigma^2 Gamma; the auto tilt
# conserves E; Jacobian similar to -K, K symmetric >= 0; step limits; backward
# Euler raises S and reaches the thermal state fixed by number and energy.
import numpy as np
from scipy import constants as sc
from scipy.special import expit, xlogy
from scipy.optimize import brentq
hbar = sc.hbar/sc.e*1e15; kB = sc.k/sc.e
t, tp, w0, w1, g, gs = 0.05, -0.01, 0.05, 0.01, 0.02, 2.0
L, sig, dE, mu0, Tl, Th = 16, 0.015, 0.02, 0.0, 300.0, 1500.0
rng = np.random.default_rng(1)

def bands(L):
    c = np.cos(2*np.pi*np.arange(L)/L); x, y = c[:, None], c[None, :]
    return -2*t*(x+y)-4*tp*x*y, w0+0.5*w1*(x+y)
def gauss(D, s): return np.exp(-0.5*(D/s)**2)/(s*np.sqrt(2*np.pi))
def build(binned):
    ep, om = [z.ravel() for z in bands(L)]; Nk = L*L
    a, b = [z.ravel() for z in np.meshgrid(np.arange(Nk), np.arange(Nk), indexing='ij')]
    q = ((a//L-b//L) % L)*L+(a-b) % L
    if binned:
        ie, iw = np.round(ep/dE+1e-9), np.round(om/dE+1e-9); ep, om = ie*dE, iw*dE
        D = ie[a]-ie[b]-iw[q]; m = (a != b) & (D == 0); d = np.full(m.sum(), 1/dE)
    else:
        D = ep[a]-ep[b]-om[q]; m = (a != b) & (abs(D) < 4*sig); d = gauss(D[m], sig)
    keep, c = np.unique(q[m], return_inverse=True); n = Nk+len(keep)
    I = (a[m], b[m], c+Nk)
    return dict(I=I, D=D[m], W=2*np.pi*g*g/hbar/Nk*d, Nk=Nk, n=n, b=30.0,
                e=np.r_[ep, om[keep]], M=np.r_[gs*np.ones(Nk), np.ones(n-Nk)],
                ij=np.concatenate([i*n+j for i in I for j in I]))
def FB(P, u):
    fa, fb, N = [u[i] for i in P['I']]; return fa*(1-fb)*(1+N), fb*(1-fa)*N
def weights(P, F, B, tilt):
    D, W = P['D'], P['W']
    if tilt == 'auto':
        b = P['b']
        for _ in range(60):
            x = np.exp(0.5*b*D); p, m = W*F*x, W*B/x
            st = np.clip(-(D@(p-m))/(0.5*(D*D)@(p+m)), -20, 20); b += st
            if abs(st) < 1e-9: break
        P['b'] = tilt = b
    if tilt == 0: return W, W
    x = np.exp(0.5*tilt*D); return W*x, W/x
def scatter(P, J):
    a, b, c = [np.bincount(i, J, P['n']) for i in P['I']]; return b-a+gs*c
def flux(P, u, tilt=0):
    F, B = FB(P, u); p, m = weights(P, F, B, tilt); return p*F-m*B
def C(P, u, tilt=0): return scatter(P, flux(P, u, tilt))
def C_and_jac(P, u, tilt):
    fa, fb, N = [u[i] for i in P['I']]; F, B = FB(P, u); p, m = weights(P, F, B, tilt)
    dJ = (p*(1-fb)*(1+N)+m*fb*N, -p*fa*(1+N)-m*(1-fa)*N, p*fa*(1-fb)-m*fb*(1-fa))
    n = P['n']
    Jm = np.bincount(P['ij'], np.concatenate([r*d for r in (-1, 1, gs) for d in dJ]), n*n).reshape(n, n)
    if tilt == 'auto':
        db = 0.5*P['D']*(p*F+m*B)
        hu = sum(np.bincount(i, P['D']*d, n) for i, d in zip(P['I'], dJ))
        Jm -= np.outer(scatter(P, db), hu)/(P['D']@db)
    return scatter(P, p*F-m*B), Jm
def S(P, u):
    f, N = u[:P['Nk']], u[P['Nk']:]
    return -gs*np.sum(xlogy(f, f)+xlogy(1-f, 1-f))+np.sum(xlogy(1+N, 1+N)-xlogy(N, N))
def E(P, u): return P['e']@(P['M']*u)
def Ne(P, u): return gs*u[:P['Nk']].sum()
def state(P, Te, Tp, mu):
    k = P['Nk']; return np.r_[expit(-(P['e'][:k]-mu)/(kB*Te)), 1/np.expm1(P['e'][k:]/(kB*Tp))]
def mu_of(P, T, ne): return brentq(lambda m: Ne(P, state(P, T, T, m))-ne, -1, 1, xtol=1e-15)
def T_of(P, ne, en):
    return brentq(lambda T: E(P, state(P, T, T, mu_of(P, T, ne)))-en, 50, 5000, xtol=1e-10)
def gram(P, w):
    sg = (-1, 1, 1); n = P['n']
    return np.bincount(P['ij'], np.concatenate([i*j*w for i in sg for j in sg]), n*n).reshape(n, n)
def Kmat(P, T, tilted):
    u = state(P, T, T, mu0); F, B = FB(P, u); A = gram(P, gs*P['W']*np.sqrt(F*B))
    if tilted: y = A@P['e']; A = A-np.outer(y, y)/(P['e']@y)
    Dg = u*np.where(np.arange(P['n']) < P['Nk'], 1-u, 1+u); r = np.sqrt(P['M']*Dg)
    return A/np.outer(r, r), u, np.sqrt(P['M']/Dg)
def Sdot_fd(P, u, c, h): return (S(P, u+h*c)-S(P, u-h*c))/(2*h)
def euler(P, u, h, tilt=0): return u+h*C(P, u, tilt)
def rk4(P, u, h, tilt=0):
    k1 = C(P, u, tilt); k2 = C(P, u+h/2*k1, tilt); k3 = C(P, u+h/2*k2, tilt)
    return u+h/6*(k1+2*k2+2*k3+C(P, u+h*k3, tilt))
def beuler(P, u, h, tilt=0):
    x = u.copy()
    for _ in range(30):
        c, Jm = C_and_jac(P, x, tilt)
        d = np.linalg.solve(np.eye(P['n'])-h*Jm, u+h*c-x); x += d
        if abs(d).max() < 1e-9*(1+x.max()): return x
    raise AssertionError('Newton failed')
def inside(P, u): return u.min() >= 0 and u[:P['Nk']].max() <= 1
def rates(P, u):
    a, b, c = P['I']; fa, fb, N = u[a], u[b], u[c]; W, n = P['W'], P['n']
    gain = np.bincount(a, W*fb*N, n)+np.bincount(b, W*fa*(1+N), n)
    loss = np.bincount(a, W*(1-fb)*(1+N), n)+np.bincount(b, W*(1-fa)*N, n)
    return gain, loss, gs*np.bincount(c, W*fb*(1-fa), n)

Ps, Pb = build(False), build(True); Nk = L*L
print(f"hbar = {hbar:.6f} eV fs, kB = {kB:.6e} eV/K")
print(f"t={t} t'={tp} w0={w0} w1={w1} g={g} mu={mu0} eV, gs={gs:.0f}")
print(f"grid {L}x{L}, sigma={sig} eV (cut 4 sigma), bin={dE} eV")
print(f"band from {Ps['e'][:Nk].min():.3f} to {Ps['e'][:Nk].max():.3f} eV")
nul = []
for nm, P in (('smeared', Ps), ('binned', Pb)):
    nul.append(int((np.linalg.eigvalsh(gram(P, np.ones(len(P['W'])))) < 1e-8).sum()))
    print(f"{nm}: processes {len(P['W'])}, modes {P['n']-Nk}, invariants {nul[-1]}")
assert nul == [1, 2] and Ps['n'] == 2*Nk-1

# flux form against the state-by-state emission/absorption equations
def rnd(P): return np.r_[rng.uniform(.05, .95, Nk), rng.uniform(.1, 2, P['n']-Nk)]
u = rnd(Ps); c = C(Ps, u); ep, om = bands(L); c0 = 2*np.pi*g*g/hbar/Nk
f = u[:Nk].reshape(L, L); N = np.r_[0, u[Nk:]].reshape(L, L)
dl = lambda D: gauss(D, sig) if abs(D) < 4*sig else 0.0
pts = [(i, j) for i in range(L) for j in range(L)]
add = lambda k, q, s: ((k[0]+s*q[0]) % L, (k[1]+s*q[1]) % L)
for k in [(0, 0), (3, 7), (8, 5), (13, 2)]:
    s = 0
    for q in pts[1:]:
        km, kp = add(k, q, -1), add(k, q, 1)
        s += dl(ep[k]-ep[km]-om[q])*(f[km]*(1-f[k])*N[q]-f[k]*(1-f[km])*(1+N[q]))
        s += dl(ep[kp]-ep[k]-om[q])*(f[kp]*(1-f[k])*(1+N[q])-f[k]*(1-f[kp])*N[q])
    assert abs(c0*s-c[k[0]*L+k[1]]) < 1e-13
for q in [(0, 1), (5, 9), (8, 8)]:
    s = 0
    for k in pts:
        kp = add(k, q, 1)
        s += dl(ep[kp]-ep[k]-om[q])*(f[kp]*(1-f[k])*(1+N[q])-f[k]*(1-f[kp])*N[q])
    assert abs(gs*c0*s-c[Nk+q[0]*L+q[1]-1]) < 1e-13

# conservation, H-theorem and Euler positivity on random states
for nm, P, tl in (('plain', Ps, 0), ('tilted', Ps, 'auto'), ('binned', Pb, 0)):
    for _ in range(3):
        u = rnd(P); J = flux(P, u, tl); c = scatter(P, J); F, B = FB(P, u)
        b = P['b'] if tl == 'auto' else 0
        prod = gs*J@(np.log(F/B)+b*P['D'])
        assert abs(Ne(P, c)) < 1e-12 and abs(E(P, c)+gs*J@P['D']) < 1e-13
        assert (abs(E(P, c)) > 1e-7) if nm == 'plain' else (abs(E(P, c)) < 1e-13)
        assert prod > 0 and abs(Sdot_fd(P, u, c, 1e-3)/prod-1) < 1e-6
    print(f"random, {nm}: dE/dt={E(P,c)/Nk:.2e} eV/fs, dS/dt={prod/Nk:.3e} /fs per cell")
for P in (Ps, Pb):
    u = np.r_[rng.uniform(0, 1, Nk), rng.uniform(0, 1, P['n']-Nk)**4]
    hp = 1/max(z.max() for z in rates(P, u))
    assert inside(P, euler(P, u, hp)) and not inside(P, euler(P, u, 10*hp))
print(f"Euler positivity step, random binned state = {hp:.2f} fs")

# thermal drift
beta = 1/(kB*Tl); u = state(Ps, Tl, Tl, mu0); c = C(Ps, u); F, B = FB(Ps, u)
Pw = E(Ps, c); w = gs*Ps['W']*np.sqrt(F*B); Gam = w.sum()
assert abs(Pw/(2*w@(Ps['D']*np.sinh(beta*Ps['D']/2)))-1) < 1e-10 and Pw > 0
assert abs(Sdot_fd(Ps, u, c, 1e-2)/(beta*Pw)-1) < 1e-6
ne = Ne(Ps, u); en = lambda T: E(Ps, state(Ps, T, T, mu_of(Ps, T, ne)))
Cv = (en(Tl+.1)-en(Tl-.1))/.2
print(f"T={Tl} K: beta={beta:.3f} /eV, electrons per cell {ne/Nk:.4f}")
print(f"Gamma={Gam/Nk:.4e} /fs, drift P={Pw/Nk*1e6:.4f} meV/ps per cell")
print(f"beta sigma^2 Gamma={beta*sig**2*Gam/Nk*1e6:.4f} meV/ps per cell")
print(f"heat capacity {Cv/Nk/kB:.4f} kB per cell, drift {Pw/Cv*1e3:.2f} K/ps")
Ps['b'] = 5.0; ct = C(Ps, u, 'auto')
assert abs(Ps['b']/beta-1) < 1e-10 and abs(ct).max() < 1e-14
cf = C(Ps, u, 2*beta); sf = Sdot_fd(Ps, u, cf, 1e-2)
assert sf < 0 and sf-2*beta*E(Ps, cf) > 0
print(f"auto tilt b*={Ps['b']:.3f} /eV; fixed b=2beta: dS/dt={sf/Nk:.3e} /fs per cell")
Ld = 64; ep, om = bands(Ld); f = expit(-beta*(ep-mu0)); N = 1/np.expm1(beta*om)
ar = np.arange(Ld); qy = ((ar[:, None]-ar[None, :]) % Ld)[:, None, :]
sg, et = (0.006, 0.012), (0.003, 0.006); acc = np.zeros(6)
for ax in range(Ld):
    qx = ((ax-ar) % Ld)[None, :, None]; Nq = N[qx, qy]; fa = f[ax][:, None, None]
    D = ep[ax][:, None, None]-ep[None]-om[qx, qy]
    F, B = fa*(1-f[None])*(1+Nq), f[None]*(1-fa)*Nq
    F[ar, ax, ar] = 0; B[ar, ax, ar] = 0
    y = (B-F)*D; m = abs(D) < 6*sg[1]; Dm, ym, rm = D[m], y[m], np.sqrt(F[m]*B[m])
    for i in range(2):
        G = gauss(Dm, sg[i]); acc[i] += G@ym; acc[2+i] += G@rm
        acc[4+i] += np.sum(y*et[i]/np.pi/(D*D+et[i]**2))
acc *= gs*2*np.pi*g*g/hbar/Ld**4
for i in range(2):
    r = acc[i]/(beta*sg[i]**2*acc[2+i]); assert abs(r-1) < (0.04, 0.10)[i]  # O(sigma^2) terms
    print(f"{Ld}x{Ld} sigma={sg[i]}: P={acc[i]*1e6:.4f} meV/ps, Gamma={acc[2+i]:.4e} /fs, ratio {r:.4f}")
    print(f"{Ld}x{Ld} Lorentz eta={et[i]}: P={acc[4+i]*1e6:.4f} meV/ps per cell")
assert abs(acc[1]/acc[0]/4-1) < 0.12 and 1.7 < acc[5]/acc[4] < 2.05
print(f"P ratio on doubling: Gauss {acc[1]/acc[0]:.3f}, Lorentz {acc[5]/acc[4]:.3f}")

# linearization and stiffness
def fdcol(P, u, j, h, tl):
    d = np.zeros(P['n']); d[j] = h; return (C(P, u+d, tl)-C(P, u-d, tl))/(2*h)
Kt, ut, pt = Kmat(Ps, Tl, True)
for j in range(0, Ps['n'], 4):
    assert abs(pt*fdcol(Ps, ut, j, 1e-6, 'auto')/pt[j]+Kt[:, j]).max() < 1e-8
K, ue, ps = Kmat(Pb, Tl, False); ev, vec = np.linalg.eigh(K)
Jfd = np.array([fdcol(Pb, ue, j, 1e-3, 0) for j in range(Pb['n'])]).T
ef = np.linalg.eigvals(-Jfd)
assert abs(ef.imag).max() < 1e-8 and abs(np.sort(ef.real)-ev).max() < 1e-8
assert (abs(ev) < 1e-10).sum() == 2 and ev[0] > -1e-12
ga, lo, _ = rates(Pb, ue); assert abs((ga+lo)[:Nk]-np.diag(K)[:Nk]).max() < 1e-12
for nm, P, tl in (('binned', Pb, False), ('tilted', Ps, True)):
    rat = []
    for T in (Tl, 150.0):
        Kx = Kmat(P, T, tl)[0]; x = np.linalg.eigvalsh(Kx); d = np.sort(np.diag(Kx))
        assert d[-1] <= x[-1] <= 3*d[-1]+1e-12 and 0 < x[2] <= d[:3].sum() and abs(x[1]) < 1e-12
        rat.append(x[-1]/x[2])
        print(f"{nm} {T:.0f} K: lmax={x[-1]:.4e} lslow={x[2]:.3e} /fs, ratio {rat[-1]:.1f}")
        print(f"   max Kii={d[-1]:.4e}, sum of 3 smallest={d[:3].sum():.3e} /fs")
    assert rat[1] > rat[0]
lm = ev[-1]; x4 = brentq(lambda x: -x+x*x/2-x**3/6+x**4/24, 2, 3)
print(f"RK4 real-axis limit x4={x4:.4f}; binned hmax: Euler {2/lm:.2f} fs, RK4 {x4/lm:.2f} fs")
z0 = 1e-8*rng.normal(size=Pb['n'])
for step, lim in ((euler, 2/lm), (rk4, x4/lm)):
    for fac in (0.98, 1.02):
        u = ue+z0/ps
        for _ in range(300 if step is euler else 150): u = step(Pb, u, fac*lim)
        gr = np.linalg.norm(ps*(u-ue))/np.linalg.norm(z0)
        assert gr < 1 if fac < 1 else gr > 10
eps = 5e-5; u = ue+eps*vec[:, -1]/ps
for nm, step, R in (('forward', euler, -2.0), ('backward', beuler, 0.25)):
    dS = S(Pb, step(Pb, u, 3/lm))-S(Pb, u); pr = 0.5*eps**2*(1-R*R)
    assert abs(dS/pr-1) < 0.03  # cubic terms in eps
    print(f"h=3/lmax, eps={eps}, {nm} Euler: dS={dS:.3e}, formula {pr:.3e}")
def run(h, tend):
    u = state(Pb, Th, Tl, mu0)
    for _ in range(round(tend/h)): u = rk4(Pb, u, h)
    return u
ref = run(1, 96); order = abs(run(8, 96)-ref).max()/abs(run(4, 96)-ref).max()
assert 12 < order < 20; print(f"RK4 error ratio h=8 fs / h=4 fs: {order:.2f}")

# hot-carrier cooling: RK4 for 1 ps, then backward Euler with growing steps
hs = 10*1.8**np.arange(24)
print(f"start Te={Th} K, Tph={Tl} K; RK4 h=4 fs to 1000 fs")
print(f"backward Euler: 24 steps, 10 fs x 1.8^n, end {(1000+hs.sum())/1e6:.2f} ns")
for nm, P, tl in (('plain', Ps, 0), ('tilted', Ps, 'auto'), ('binned', Pb, 0)):
    u0 = state(P, Th, Tl, mu0); u = u0.copy(); s = S(P, u)
    for _ in range(250):
        u = rk4(P, u, 4.0, tl); s1 = S(P, u); assert s1 > s; s = s1
    eph = P['e'][Nk:]@(u-u0)[Nk:]; d1 = E(P, u-u0)
    print(f"{nm}: n={Ne(P,u0)/Nk:.4f}, E0={E(P,u0)/Nk*1e3:.3f} meV, S0={S(P,u0)/Nk:.4f} per cell")
    print(f"  1 ps: phonon gain {eph/Nk*1e3:.3f}, dE {d1/Nk*1e3:.2e} meV, S={s/Nk:.4f}")
    for h in hs:
        u = beuler(P, u, h, tl); s1 = S(P, u)
        assert inside(P, u) and s1 > s-1e-7; s = s1  # round-off of h*C at h ~ 1e7 fs
    d2 = E(P, u-u0); assert abs(Ne(P, u-u0)) < 1e-7
    if nm == 'plain':
        assert d2/Nk > 0.05 and abs(d1) > 1e-4
        print(f"  end: dE {d2/Nk:.3f} eV, mean N {u[Nk:].mean():.2f}, S={s/Nk:.4f}")
    else:
        T = T_of(P, Ne(P, u0), E(P, u0)); mu = mu_of(P, T, Ne(P, u0))
        err = abs(u-state(P, T, T, mu)).max()
        assert abs(d1) < 1e-10 and abs(d2) < 1e-7 and err < 1e-6
        print(f"  end: T={T:.2f} K, mu={mu*1e3:.3f} meV, S={s/Nk:.4f}, dE {d2/Nk:.1e} eV")
        print(f"  max deviation from thermal state {err:.1e}")
        if tl == 'auto':
            assert abs(P['b']*kB*T-1) < 1e-5
            print(f"  final 1/(kB b*) = {1/(kB*P['b']):.2f} K")
print("OK")
```

Running it gives:

```
hbar = 0.658212 eV fs, kB = 8.617333e-05 eV/K
t=0.05 t'=-0.01 w0=0.05 w1=0.01 g=0.02 mu=0.0 eV, gs=2
grid 16x16, sigma=0.015 eV (cut 4 sigma), bin=0.02 eV
band from -0.160 to 0.240 eV
smeared: processes 20146, modes 255, invariants 1
binned: processes 3372, modes 255, invariants 2
random, plain: dE/dt=5.91e-06 eV/fs, dS/dt=2.313e-02 /fs per cell
random, tilted: dE/dt=-2.11e-21 eV/fs, dS/dt=2.571e-02 /fs per cell
random, binned: dE/dt=-7.04e-21 eV/fs, dS/dt=2.319e-02 /fs per cell
Euler positivity step, random binned state = 53.18 fs
T=300.0 K: beta=38.682 /eV, electrons per cell 1.1108
Gamma=8.0780e-04 /fs, drift P=7.1751 meV/ps per cell
beta sigma^2 Gamma=7.0306 meV/ps per cell
heat capacity 1.1764 kB per cell, drift 70.78 K/ps
auto tilt b*=38.682 /eV; fixed b=2beta: dS/dt=-2.775e-04 /fs per cell
64x64 sigma=0.006: P=1.1316 meV/ps, Gamma=8.0839e-04 /fs, ratio 1.0052
64x64 Lorentz eta=0.003: P=16.0528 meV/ps per cell
64x64 sigma=0.012: P=4.5865 meV/ps, Gamma=8.0657e-04 /fs, ratio 1.0209
64x64 Lorentz eta=0.006: P=31.5478 meV/ps per cell
P ratio on doubling: Gauss 4.053, Lorentz 1.965
binned 300 K: lmax=2.6864e-02 lslow=3.173e-04 /fs, ratio 84.7
   max Kii=2.3431e-02, sum of 3 smallest=1.183e-03 /fs
binned 150 K: lmax=2.3023e-02 lslow=1.014e-04 /fs, ratio 227.0
   max Kii=2.2727e-02, sum of 3 smallest=3.695e-04 /fs
tilted 300 K: lmax=2.2966e-02 lslow=1.378e-03 /fs, ratio 16.7
   max Kii=2.0586e-02, sum of 3 smallest=4.879e-03 /fs
tilted 150 K: lmax=2.1509e-02 lslow=7.524e-04 /fs, ratio 28.6
   max Kii=2.1373e-02, sum of 3 smallest=2.800e-03 /fs
RK4 real-axis limit x4=2.7853; binned hmax: Euler 74.45 fs, RK4 103.68 fs
h=3/lmax, eps=5e-05, forward Euler: dS=-3.750e-09, formula -3.750e-09
h=3/lmax, eps=5e-05, backward Euler: dS=1.172e-09, formula 1.172e-09
RK4 error ratio h=8 fs / h=4 fs: 17.18
start Te=1500.0 K, Tph=300.0 K; RK4 h=4 fs to 1000 fs
backward Euler: 24 steps, 10 fs x 1.8^n, end 16.73 ns
plain: n=1.0087, E0=-27.553 meV, S0=1.7420 per cell
  1 ps: phonon gain 33.351, dE 1.34e+01 meV, S=2.3024
  end: dE 325.044 eV, mean N 6578.43, S=11.1348
tilted: n=1.0087, E0=-27.553 meV, S0=1.7420 per cell
  1 ps: phonon gain 25.035, dE 4.71e-15 meV, S=2.0811
  end: T=640.44 K, mu=-7.332 meV, S=2.0814, dE -8.2e-15 eV
  max deviation from thermal state 1.4e-13
  final 1/(kB b*) = 640.44 K
binned: n=1.0089, E0=-28.283 meV, S0=1.7409 per cell
  1 ps: phonon gain 24.865, dE -8.38e-15 meV, S=2.0788
  end: T=646.29 K, mu=-6.714 meV, S=2.0808, dE -1.1e-17 eV
  max deviation from thermal state 1.0e-15
OK
```
